# Is the impact-ionization threshold always one and a half band gaps?: test program

```python
"""Impact-ionization threshold: the value 1.5*Eg is not universal.

Result under test: an electron can create a pair at an energy close to Eg when
two final electrons in displaced valleys, a hole and a reciprocal vector G
together match its wavevector: k_i = k_1 + k_2 + k_h + G.
Energies are in eV. Electron energies start at the conduction minimum; hole
energies are positive downward from the valence top. Axial wavevectors are in
units of 2*pi/a, so the first zone is [-1, 1] and the shortest axial G is 2.
Eg: gap; Q: valley position; A, B: half splittings of the transverse p bands at
the zone centre and the zone boundary; masses are in free-electron masses.
For parabolic bands r = m_initial/(m_1+m_2+m_h), and kappa is the valley offset
divided by the wavevector at which the initial valley reaches the energy Eg.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq, fsolve

# ---------- parabolic valleys: formula against a search over vectors ----------


def offset_threshold(r, kappa):
    """Threshold / Eg for parabolic valleys displaced by kappa."""
    return ((np.sqrt(1 - r + r * kappa**2) - r * kappa) / (1 - r))**2


def searched_threshold(final_masses, kappa, rng):
    """Smallest initial energy / Eg, initial mass 1, by constrained search."""
    masses = np.array(final_masses)[:, None]
    offset = np.array([kappa, 0.0])

    def initial_energy(flat):
        return np.sum((offset + flat.reshape(3, 2).sum(axis=0))**2)

    def energy_balance(flat):
        final_kinetic = np.sum(flat.reshape(3, 2)**2 / masses)
        return initial_energy(flat) - 1 - final_kinetic

    best = np.inf
    for _ in range(12):
        found = minimize(initial_energy, rng.normal(0, 0.7, 6), method="SLSQP",
                         constraints={"type": "eq", "fun": energy_balance},
                         options={"ftol": 1e-13, "maxiter": 400})
        if abs(energy_balance(found.x)) < 1e-7:
            best = min(best, found.fun)
    return best


rng = np.random.default_rng(4)
equal_r = 1 / 3
window_edge = 2 / np.sqrt(1 - equal_r)
kappa_list = [0.0, 0.5, 1.0, 1.8, window_edge, 3.0]
searched = [searched_threshold([1, 1, 1], kap, rng) for kap in kappa_list]
for kap, value in zip(kappa_list, searched):
    assert abs(value - offset_threshold(equal_r, kap)) < 1e-5
assert abs(searched[0] - 1.5) < 1e-5 and abs(searched[2] - 1) < 1e-5
assert abs(searched[4] - searched[0]) < 1e-5 and searched[5] > searched[0]
unequal = [0.8, 1.3, 0.5]
for kap in (0.0, 0.7, 1.5):
    assert abs(searched_threshold(unequal, kap, rng)
               - offset_threshold(1 / sum(unequal), kap)) < 1e-5
mass_ratio = 0.25                      # electron mass / hole mass, one valley
light_electron = searched_threshold([1, 1, 1 / mass_ratio], 0.0, rng)
assert abs(light_electron - (1 + 2 * mass_ratio) / (1 + mass_ratio)) < 1e-5

# ---------- diamond-like bands on the cubic axis ----------
Eg, direct_gap = 5.5, 7.3
lattice_nm, Q, m_long, m_trans = 0.357, 0.76, 1.4, 0.3
A, B = direct_gap / 2, 12.0
k_unit = 2 * np.pi / (lattice_nm * 1e-9)
KIN = const.hbar**2 * k_unit**2 / (2 * const.m_e * const.e)

cosQ = np.cos(np.pi * Q)
factor_at_valley = KIN / (m_long * np.pi**2 * np.sin(np.pi * Q)**2)
factor_at_centre = (direct_gap - Eg) / (1 - cosQ)**2
beta = (factor_at_centre - factor_at_valley) / (1 - cosQ)
alpha = factor_at_centre - beta


def valley(k):
    c = np.cos(np.pi * k)
    return (c - cosQ)**2 * (alpha + beta * c)


def p_root(k, b=B):
    return np.sqrt((A * np.cos(np.pi * k / 2))**2
                   + (b * np.sin(np.pi * k / 2))**2)


def hole(k, b=B):
    return p_root(k, b) - A


def upper(k, b=B):
    return A + p_root(k, b) - Eg


def slope(band, k, h=1e-5):
    return (band(k + h) - band(k - h)) / (2 * h)


def mass_at(band, k, h=1e-3):
    return 2 * KIN * h**2 / (band(k + h) - 2 * band(k) + band(k - h))


# p bands from an explicit sum over the four bonds of the diamond lattice
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
for k in (0.0, 0.17, 0.4, 0.83, 1.0):
    hop = np.zeros((2, 2), complex)
    for bond in bonds:
        phase = np.exp(1j * 2 * np.pi * k * bond[0] / 4)
        mixed = B / 4 * bond[1] * bond[2]
        hop += phase * np.array([[A / 4, mixed], [mixed, A / 4]])
    matrix = np.block([[A * np.eye(2), hop], [hop.conj().T, A * np.eye(2)]])
    levels = np.linalg.eigvalsh(matrix)
    expected = [-hole(k)] * 2 + [upper(k) + Eg] * 2
    assert np.allclose(levels, expected, atol=1e-10)

fine = np.linspace(-1, 1, 20001)
assert valley(fine).min() > -1e-12
assert abs(abs(fine[np.argmin(valley(fine))]) - Q) < 2e-4
assert abs(mass_at(valley, Q) - m_long) < 1e-3
lowest_band_top = valley(fine).max()
assert lowest_band_top < Eg            # this band cannot start the process
m_hole = mass_at(hole, 0.0)

# ---------- umklapp threshold from equal final group velocities ----------
G = 2.0


def threshold_equations(unknown):
    k_i, k_e, k_h = unknown
    return [slope(valley, k_e) - slope(hole, k_h),
            k_i - 2 * k_e - k_h - G,
            upper(k_i) - Eg - 2 * valley(k_e) - hole(k_h)]


solution = fsolve(threshold_equations, [0.39, -0.79, -0.01], xtol=1e-11)
assert np.max(np.abs(threshold_equations(solution))) < 1e-6
k_i, k_e, k_h = solution
E_umklapp = upper(k_i)


def parabolic_umklapp(b, q):
    """Threshold with quadratic final bands, for other band parameters."""
    final_mass = 2 * m_long + mass_at(lambda k: hole(k, b), 0.0)
    target = G - 2 * q
    root = brentq(lambda k: upper(k, b) - Eg
                  - KIN * (k - target)**2 / final_mass, 0.1, 0.95)
    return upper(root, b)


E_parabolic = parabolic_umklapp(B, Q)
assert abs(E_parabolic - E_umklapp) < 0.02   # small anharmonic difference

# ---------- exhaustive search over final states in the first zone ----------
H = 200
index = np.arange(-H, H + 1)
pair_index = index[:, None] + index[None, :]
valley_table, hole_table = valley(index / H), hole(index / H)
pair_energy = valley_table[:, None] + valley_table[None, :]
initial_index = np.arange(60, 121)


def grid_threshold(g):
    """First initial energy at which a final state with this G is allowed."""
    surplus = []
    for i in initial_index:
        h_index = i - g * H - pair_index
        energy = pair_energy + hole_table[np.clip(h_index, -H, H) + H]
        cost = np.where(np.abs(h_index) <= H, energy, np.inf).min()
        surplus.append(upper(i / H) - Eg - cost)
    surplus = np.array(surplus)
    if surplus.max() < 0:
        return np.inf
    n = int(np.argmax(surplus >= 0))
    assert n > 0
    fraction = -surplus[n - 1] / (surplus[n] - surplus[n - 1])
    return upper((initial_index[n - 1] + fraction) / H)


E_grid = grid_threshold(2)
E_normal = grid_threshold(0)
E_opposite = grid_threshold(-2)
assert abs(E_grid - E_umklapp) < 3e-3       # finite wavevector grid
assert Eg <= E_umklapp < E_normal - 0.05
assert E_umklapp < E_opposite
assert E_umklapp < 1.5 * Eg

variants = {(b, q): parabolic_umklapp(b, q)
            for b in (10.0, 14.0) for q in (0.70, 0.80)}
assert max(variants.values()) < 1.5 * Eg

# ---------- sizes of neglected effects ----------
field = 1e9                                # V/m, equal to 10 MV/cm
lifetime = 2e-15                           # s, round value
phonon = 0.16                              # eV, rough optical phonon energy
permittivity = 5.7                         # rough relative permittivity
broadening = const.hbar / lifetime / const.e
field_shift = const.e * field * lifetime / const.hbar / k_unit
m_dos = (m_long * m_trans**2)**(1 / 3)
m_reduced = m_dos * m_hole / (m_dos + m_hole)
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
binding = rydberg * m_reduced / permittivity**2
tunnel_exponent = (4 * np.sqrt(2 * m_reduced * const.m_e)
                   * (Eg * const.e)**1.5 / (3 * const.hbar * const.e * field))
thermal = const.k * 300 / const.e

print("Parabolic valleys, equal masses (searched threshold / Eg):")
for kap, value in zip(kappa_list, searched):
    print(f"  offset kappa = {kap:.3f}: {value:.4f}")
print(f"One valley, electron/hole mass {mass_ratio}: {light_electron:.4f} Eg")
print("Diamond-like model, inputs:")
print(f"  gap {Eg} eV, direct gap {direct_gap} eV, a = {lattice_nm} nm")
print(f"  valley Q = {Q} (2pi/a), A = {A} eV, B = {B} eV")
print(f"  electron masses: long. {m_long}, transv. {m_trans} m0")
print(f"  wavevector unit 2pi/a = {k_unit * 1e-9:.3f} 1/nm")
print(f"  free-electron energy at 2pi/a = {KIN:.3f} eV")
print(f"  valley-band alpha = {alpha:.4f} eV, beta = {beta:.4f} eV")
print(f"  hole mass on axis = {m_hole:.4f} m0")
print(f"  top of lowest conduction band = {lowest_band_top:.3f} eV")
print(f"  valley-band energy at zone boundary = {valley(1.0):.3f} eV")
print("Umklapp process at threshold (wavevectors in 2pi/a):")
print(f"  K0 = 2 - 2Q = {G - 2 * Q:.3f}, G = {G:.0f}")
print(f"  initial k = {k_i:.4f}, each final electron k = {k_e:.4f}")
print(f"  hole k = {k_h:.4f}")
print(f"  each final electron energy = {valley(k_e):.4f} eV")
print(f"  hole energy = {hole(k_h):.4f} eV")
print(f"  final group slope = {slope(valley, k_e):.4f} eV per 2pi/a")
print(f"  momentum cost above Eg = {E_umklapp - Eg:.4f} eV")
print("Thresholds above the conduction minimum:")
print(f"  umklapp, equal velocities = {E_umklapp:.4f} eV")
print(f"  umklapp, exhaustive grid = {E_grid:.4f} eV")
print(f"  umklapp, parabolic estimate = {E_parabolic:.4f} eV")
print(f"  G = 0 only, exhaustive grid = {E_normal:.4f} eV")
print(f"  1.5 Eg rule = {1.5 * Eg:.3f} eV")
print(f"  umklapp / Eg = {E_umklapp / Eg:.4f}")
print(f"  G = 0 / Eg = {E_normal / Eg:.4f}")
print("Other band parameters, parabolic umklapp threshold:")
for (b, q), value in variants.items():
    print(f"  B = {b:.0f} eV, Q = {q:.2f}: {value:.3f} eV")
print("Neglected effects:")
print(f"  optical phonon energy (rough input) = {phonon:.2f} eV")
print(f"  hbar/lifetime at {lifetime * 1e15:.0f} fs = {broadening:.3f} eV")
print(f"  field = {field * 1e-8:.0f} MV/cm")
print(f"  field shift of k in that lifetime = {field_shift:.3f} (2pi/a)")
print(f"  minimum distance, threshold / field = {E_umklapp / field * 1e9:.2f} nm")
print(f"  pair binding, permittivity {permittivity} = {binding:.3f} eV")
print(f"  thermal energy at 300 K = {thermal:.4f} eV")
print(f"  tunnelling exponent = {tunnel_exponent:.1f} (no unit)")
print("every check passed")
```

It prints:

```
Parabolic valleys, equal masses (searched threshold / Eg):
  offset kappa = 0.000: 1.5000
  offset kappa = 0.500: 1.1005
  offset kappa = 1.000: 1.0000
  offset kappa = 1.800: 1.1716
  offset kappa = 2.449: 1.5000
  offset kappa = 3.000: 1.8832
One valley, electron/hole mass 0.25: 1.2000 Eg
Diamond-like model, inputs:
  gap 5.5 eV, direct gap 7.3 eV, a = 0.357 nm
  valley Q = 0.76 (2pi/a), A = 3.65 eV, B = 12.0 eV
  electron masses: long. 1.4, transv. 0.3 m0
  wavevector unit 2pi/a = 17.600 1/nm
  free-electron energy at 2pi/a = 11.802 eV
  valley-band alpha = 1.3081 eV, beta = -0.7059 eV
  hole mass on axis = 0.2672 m0
  top of lowest conduction band = 1.800 eV
  valley-band energy at zone boundary = 0.148 eV
Umklapp process at threshold (wavevectors in 2pi/a):
  K0 = 2 - 2Q = 0.480, G = 2
  initial k = 0.3796, each final electron k = -0.8066
  hole k = -0.0072
  each final electron energy = 0.0160 eV
  hole energy = 0.0023 eV
  final group slope = -0.6343 eV per 2pi/a
  momentum cost above Eg = 0.0343 eV
Thresholds above the conduction minimum:
  umklapp, equal velocities = 5.5343 eV
  umklapp, exhaustive grid = 5.5346 eV
  umklapp, parabolic estimate = 5.5385 eV
  G = 0 only, exhaustive grid = 5.8812 eV
  1.5 Eg rule = 8.250 eV
  umklapp / Eg = 1.0062
  G = 0 / Eg = 1.0693
Other band parameters, parabolic umklapp threshold:
  B = 10 eV, Q = 0.70: 5.548 eV
  B = 10 eV, Q = 0.80: 5.526 eV
  B = 14 eV, Q = 0.70: 5.786 eV
  B = 14 eV, Q = 0.80: 5.529 eV
Neglected effects:
  optical phonon energy (rough input) = 0.16 eV
  hbar/lifetime at 2 fs = 0.329 eV
  field = 10 MV/cm
  field shift of k in that lifetime = 0.173 (2pi/a)
  minimum distance, threshold / field = 5.53 nm
  pair binding, permittivity 5.7 = 0.073 eV
  thermal energy at 300 K = 0.0259 eV
  tunnelling exponent = 36.8 (no unit)
every check passed
```
